# Capacitance and mean thickness of a rough dielectric film: a numerical check

```python
# Result under test: for a closed film of one dielectric between conformal
# electrodes, the thickness inferred from capacitance in the local
# parallel-plate approximation, t_C = eps0*eps_r*A/C, obeys t_C <= m.
# Symbols: t = local thickness, m = its mean over projected area A,
# sigma = rms deviation of t, C = capacitance, eps_r = relative permittivity,
# a = corrugation amplitude, s = series layer expressed as film thickness.
# Lengths are in nm unless a name ends in _m; other quantities are SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, kB, hbar, m_e = const.e, const.k, const.hbar, const.m_e
nm = 1e-9

# Rough typical values for a poorly nucleated HfO2 film on monolayer MoS2
eps_r = 18.0
mean_t, amplitude, period = 8.0, 3.0, 100.0
temperature = 300.0
mean_density = 5e16          # carriers per m^2
channel_mass = 0.5           # in electron masses
degeneracy = 4               # two spins, two valleys
barrier_eV, tunnel_mass = 1.5, 0.15
attempt_rate = 1e14          # per second
frequency = 1e6              # Hz
eps = const.epsilon_0 * eps_r

# ---- General films: patches of random thickness and random area ----
rng = np.random.default_rng(4)
for spread in (0.05, 0.3, 0.8):
    for trial in range(50):
        t = 8.0 * np.exp(spread * rng.standard_normal(300))
        area = rng.uniform(0.2, 2.0, t.size)
        capacitance = np.sum(eps * area / t)
        inferred = eps * area.sum() / capacitance
        m = np.average(t, weights=area)
        variance = np.average((t - m)**2, weights=area)
        excess = np.average((t - m)**2 / t, weights=area) / m
        assert inferred < m
        assert abs(m / inferred - 1 - excess) < 1e-11
        assert variance / (m * t.max()) <= m / inferred - 1
        assert m / inferred - 1 <= variance / (m * t.min())
uniform = np.full(300, 8.0)
assert abs(1 / np.mean(1 / uniform) - 8.0) < 1e-12


# ---- Corrugated film: quadrature against the closed form ----
def inferred_by_quadrature(m, a):
    integral = quad(lambda th: 1 / (m + a * np.cos(th)), 0, np.pi,
                    epsabs=1e-13, epsrel=1e-12)[0]
    return np.pi / integral


t_C = inferred_by_quadrature(mean_t, amplitude)
assert abs(t_C - np.sqrt(mean_t**2 - amplitude**2)) < 1e-9
sigma2 = quad(lambda th: (amplitude * np.cos(th))**2, 0, np.pi)[0] / np.pi
t_min, t_max = mean_t - amplitude, mean_t + amplitude
excess_low = sigma2 / (mean_t * t_max)
excess_high = sigma2 / (mean_t * t_min)
assert excess_low < mean_t / t_C - 1 < excess_high
weak_estimate = mean_t - sigma2 / mean_t
# The weak-roughness law must become accurate as the amplitude shrinks
small_a = 0.3
small_deficit = mean_t - inferred_by_quadrature(mean_t, small_a)
assert abs(small_deficit / (small_a**2 / 2 / mean_t) - 1) < 1e-3


# ---- Lateral fields: Laplace equation under the corrugated electrode ----
def laplace_inferred(first, second, length, terms=20):
    """Thickness inferred from the full field, and the boundary error."""
    k = 2 * np.pi / length

    def basis(x):
        z = mean_t + first * np.cos(k * x) + second * np.cos(2 * k * x)
        columns = [z / mean_t]
        for n in range(1, terms + 1):
            columns.append(np.sinh(n * k * z) / np.sinh(n * k * mean_t)
                           * np.cos(n * k * x))
        return np.array(columns).T, z

    x_fit = (np.arange(300) + 0.5) / 300 * length / 2
    matrix, z_fit = basis(x_fit)
    coefficients = np.linalg.lstsq(matrix, np.ones(300), rcond=None)[0]
    check, _ = basis(np.linspace(0, length / 2, 1111))
    error = np.max(np.abs(check @ coefficients - 1))
    local = 1 / np.mean(1 / z_fit)
    return mean_t / coefficients[0], local, error


t_full, t_local, wall_error = laplace_inferred(amplitude, 0.0, period)
assert wall_error < 1e-5 and abs(t_local - t_C) < 1e-8
assert t_full < t_local * (1 - 1e-4)
other_full, other_local, other_error = laplace_inferred(2.0, 0.5, period)
assert other_error < 1e-5 and other_full < other_local * (1 - 1e-4)
long_full, long_local, long_error = laplace_inferred(amplitude, 0.0, 1000.0)
assert long_error < 1e-5 and abs(long_full / long_local - 1) < 1e-3

# ---- Finite density of states in the channel, solved place by place ----
theta = 2 * np.pi * np.arange(400) / 400
t_map = mean_t + amplitude * np.cos(theta)
states = degeneracy * channel_mass * m_e / (2 * np.pi * hbar**2)
thermal_density = states * kB * temperature
thermal_voltage = kB * temperature / q


def local_density(gate_voltage):
    """Carrier density where oxide drop plus channel potential = gate."""
    low, high = np.full(t_map.size, 1e8), np.full(t_map.size, 1e18)
    for _ in range(90):
        middle = (low + high) / 2
        total = (q * middle * t_map * nm / eps + thermal_voltage
                 * np.log(np.expm1(middle / thermal_density)))
        low = np.where(total < gate_voltage, middle, low)
        high = np.where(total < gate_voltage, high, middle)
    return (low + high) / 2


gate = brentq(lambda v: local_density(v).mean() / mean_density - 1, 0.05, 2.0)
density = local_density(gate)
step = 1e-4
charge_change = q * (local_density(gate + step).mean()
                     - local_density(gate - step).mean())
C_measured = charge_change / (2 * step)
t_raw = eps / C_measured / nm
C_quantum = q**2 * states * (-np.expm1(-density / thermal_density))
s_map = eps / C_quantum / nm
assert abs(t_raw * np.mean(1 / (t_map + s_map)) - 1) < 1e-5
t_corrected = t_raw - s_map.mean()
assert t_raw > mean_t        # the uncorrected reading breaks the bound
assert t_corrected < mean_t  # removing the series layer restores it

# ---- Flat electrode resting on the peaks, air in the valleys ----
C_air = np.mean(1 / (t_map * nm / eps
                     + (t_max - t_map) * nm / const.epsilon_0))
t_air = eps / C_air / nm
assert t_air > mean_t

# ---- Breakdown field and tunnelling at the thinnest place ----
thin = np.argmin(t_map)
thin_m = t_map[thin] * nm
thin_voltage = q * density[thin] * thin_m / eps
thin_field = thin_voltage / thin_m


def transmission(voltage):
    def kappa(u):
        height = q * (barrier_eV - voltage * u)
        return np.sqrt(2 * tunnel_mass * m_e * height) / hbar
    return np.exp(-2 * thin_m * quad(kappa, 0, 1)[0])


def leakage(voltage):
    return eps * voltage / thin_m * attempt_rate * transmission(voltage)


conductance = (leakage(thin_voltage + 1e-3)
               - leakage(thin_voltage - 1e-3)) / 2e-3
loss_ratio = conductance / (2 * np.pi * frequency * eps / thin_m)

C_film = eps / (t_C * nm)
C_flat = eps / (mean_t * nm)
print("INPUTS (rough typical values)")
print(f"relative permittivity: {eps_r:.0f}")
print(f"true mean thickness m: {mean_t:.3f} nm")
print(f"corrugation amplitude a: {amplitude:.3f} nm")
print(f"lateral period: {period:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"mean carrier density: {mean_density*1e-4:.2e} cm^-2")
print(f"channel mass: {channel_mass:.2f} m_e, degeneracy {degeneracy}")
print(f"tunnel barrier: {barrier_eV:.2f} eV, mass {tunnel_mass:.2f} m_e")
print(f"attempt rate: {attempt_rate:.1e} 1/s")
print(f"measuring frequency: {frequency*1e-6:.1f} MHz")
print("LOCAL PARALLEL-PLATE RESULT")
print(f"thinnest and thickest place: {t_min:.3f}, {t_max:.3f} nm")
print(f"rms roughness sigma: {np.sqrt(sigma2):.3f} nm")
print(f"capacitance, rough film: {C_film*100:.4f} uF/cm^2")
print(f"capacitance, flat film of thickness m: {C_flat*100:.4f} uF/cm^2")
print(f"inferred thickness t_C: {t_C:.4f} nm")
print(f"deficit m - t_C: {mean_t-t_C:.4f} nm")
print(f"ratio m/t_C: {mean_t/t_C:.4f}")
print(f"lower bound on m/t_C - 1: {excess_low:.4f}")
print(f"upper bound on m/t_C - 1: {excess_high:.4f}")
print(f"weak-roughness estimate of t_C: {weak_estimate:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"t_C with lateral fields: {t_full:.4f} nm")
print(f"shift of t_C by lateral fields: {t_full-t_C:.4f} nm")
print(f"relative boundary error of field solution: {wall_error:.1e}")
print(f"t_C with lateral fields, period 1000 nm: {long_full:.4f} nm")
print(f"density, thinnest place: {density.max()*1e-4:.2e} cm^-2")
print(f"density, thickest place: {density.min()*1e-4:.2e} cm^-2")
print(f"mean series thickness <s>: {s_map.mean():.4f} nm")
print(f"s at thinnest, thickest: {s_map.min():.4f}, {s_map.max():.4f} nm")
print(f"capacitance with channel: {C_measured*100:.4f} uF/cm^2")
print(f"raw inferred thickness with channel: {t_raw:.4f} nm")
print(f"raw reading minus <s>: {t_corrected:.4f} nm")
print(f"reading with air under flat electrode: {t_air:.2f} nm")
print(f"oxide voltage at thinnest place: {thin_voltage:.3f} V")
print(f"field at thinnest place: {thin_field*1e-8:.3f} MV/cm")
print(f"WKB transmission there: {transmission(thin_voltage):.1e}")
print(f"leakage/capacitive admittance there: {loss_ratio:.1e}")
print("PASS")
```

It prints:

```
INPUTS (rough typical values)
relative permittivity: 18
true mean thickness m: 8.000 nm
corrugation amplitude a: 3.000 nm
lateral period: 100 nm
temperature: 300 K
mean carrier density: 5.00e+12 cm^-2
channel mass: 0.50 m_e, degeneracy 4
tunnel barrier: 1.50 eV, mass 0.15 m_e
attempt rate: 1.0e+14 1/s
measuring frequency: 1.0 MHz
LOCAL PARALLEL-PLATE RESULT
thinnest and thickest place: 5.000, 11.000 nm
rms roughness sigma: 2.121 nm
capacitance, rough film: 2.1490 uF/cm^2
capacitance, flat film of thickness m: 1.9922 uF/cm^2
inferred thickness t_C: 7.4162 nm
deficit m - t_C: 0.5838 nm
ratio m/t_C: 1.0787
lower bound on m/t_C - 1: 0.0511
upper bound on m/t_C - 1: 0.1125
weak-roughness estimate of t_C: 7.4375 nm
NEGLECTED EFFECTS
t_C with lateral fields: 7.3751 nm
shift of t_C by lateral fields: -0.0411 nm
relative boundary error of field solution: 2.3e-12
t_C with lateral fields, period 1000 nm: 7.4158 nm
density, thinnest place: 7.20e+12 cm^-2
density, thickest place: 3.49e+12 cm^-2
mean series thickness <s>: 0.6767 nm
s at thinnest, thickest: 0.4893, 0.8631 nm
capacitance with channel: 1.9749 uF/cm^2
raw inferred thickness with channel: 8.0701 nm
raw reading minus <s>: 7.3935 nm
reading with air under flat electrode: 35.26 nm
oxide voltage at thinnest place: 0.362 V
field at thinnest place: 0.724 MV/cm
WKB transmission there: 1.3e-10
leakage/capacitive admittance there: 5.3e-03
PASS
```
